# Detecting Wrapping Islands with Displacement-Storing Union-Find: test program

```python
"""
Result under test: islands on a periodic L x L triangular lattice are kept in a
union-find forest. Each site stores its unwrapped offset from its parent; u(i)
is the summed offset from the root. A bond i -> j with lattice step s that joins
two sites of the same root has mismatch w = u(i) + s - u(j) = L*(m, n).
The island wraps the cell if and only if some mismatch is nonzero, and the
pairs (m, n) generate the group of all windings of closed walks on the island.
Independent check: connectivity of periodic copies in a K x K enlarged cell.
Rank of the group: 0 finite island, 1 stripe, 2 network.
"""
import math
import random
import numpy as np
from scipy import constants
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

# six neighbour steps in primitive coordinates, in order of rotation by 60 deg
STEPS = [(1, 0), (0, 1), (-1, 1), (-1, 0), (0, -1), (1, -1)]


def extend_basis(basis, vector):
    """Add an integer vector to the group with basis rows (a, b), (0, d)."""
    a, b, d = basis
    x, y = vector
    while x:
        q = a // x
        a, b, x, y = x, y, a - q * x, b - q * y
    if a < 0:
        a, b = -a, -b
    d = math.gcd(d, abs(y))
    if d:
        b %= d
    return a, b, d


def basis_rank(basis):
    return int(basis[0] != 0) + int(basis[2] != 0)


class IslandForest:
    def __init__(self, L):
        self.L = L
        S = L * L
        self.parent = list(range(S))
        self.ox = [0] * S
        self.oy = [0] * S
        self.size = [1] * S
        self.basis = [(0, 0, 0)] * S
        self.filled = bytearray(S)
        self.near = [[(i % L + sx) % L + L * ((i // L + sy) % L)
                      for sx, sy in STEPS] for i in range(S)]
        self.order = []
        self.marks = []       # number of atoms when rank 1, then rank 2, appears
        self.top_rank = 0
        self.islands = 0
        self.finds = self.followed = self.deepest = 0

    def find(self, i):
        """Return the root and the unwrapped position relative to it."""
        path = []
        while self.parent[i] != i:
            path.append(i)
            i = self.parent[i]
        x = y = 0
        for k in reversed(path):
            x += self.ox[k]
            y += self.oy[k]
            self.ox[k], self.oy[k], self.parent[k] = x, y, i
        self.finds += 1
        self.followed += len(path)
        self.deepest = max(self.deepest, len(path))
        return i, x, y

    def absorb(self, root, vector):
        self.basis[root] = extend_basis(self.basis[root], vector)
        self.top_rank = max(self.top_rank, basis_rank(self.basis[root]))

    def link(self, i, j, sx, sy):
        """Add a bond; return the mismatch if both ends had the same root."""
        ri, xi, yi = self.find(i)
        rj, xj, yj = self.find(j)
        wx, wy = xi + sx - xj, yi + sy - yj
        if ri == rj:
            if wx or wy:
                assert wx % self.L == 0 and wy % self.L == 0
                self.absorb(ri, (wx // self.L, wy // self.L))
            return wx, wy
        if self.size[ri] < self.size[rj]:
            ri, rj, wx, wy = rj, ri, -wx, -wy
        self.parent[rj], self.ox[rj], self.oy[rj] = ri, wx, wy
        self.size[ri] += self.size[rj]
        self.islands -= 1
        a, b, d = self.basis[rj]
        if a:
            self.absorb(ri, (a, b))
        if d:
            self.absorb(ri, (0, d))
        return None

    def occupy(self, i):
        self.filled[i] = 1
        self.order.append(i)
        self.islands += 1
        for j, (sx, sy) in zip(self.near[i], STEPS):
            if self.filled[j]:
                self.link(i, j, sx, sy)
        while len(self.marks) < self.top_rank:
            self.marks.append(len(self.order))


def fill(L, order):
    forest = IslandForest(L)
    for i in order:
        forest.occupy(int(i))
    return forest


def sheets(L, start, sx, sy, K):
    """Number of disconnected copies of each site's island in a K x K cover."""
    M = K * L
    start, sx, sy = (np.asarray(v, dtype=int) for v in (start, sx, sy))
    rows, cols = [], []
    for cy in range(K):
        for cx in range(K):
            X, Y = start % L + L * cx, start // L + L * cy
            rows.append(X + M * Y)
            cols.append((X + sx) % M + M * ((Y + sy) % M))
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    graph = coo_matrix((np.ones(len(rows)), (rows, cols)), shape=(M * M, M * M))
    label = connected_components(graph.tocsr(), directed=False)[1]
    copies = label.reshape(K, L, K, L).transpose(1, 3, 0, 2).reshape(L * L, K * K)
    copies = np.sort(copies, axis=1)
    return 1 + np.count_nonzero(np.diff(copies, axis=1), axis=1)


def lattice_sheets(L, sites, K=3):
    """The same count for the nearest-neighbour bonds of a set of sites."""
    sites = np.asarray(sites, dtype=int)
    full = np.zeros(L * L, dtype=bool)
    full[sites] = True
    start, sx, sy = [], [], []
    for dx, dy in STEPS[:3]:
        target = (sites % L + dx) % L + L * ((sites // L + dy) % L)
        keep = sites[full[target]]
        start.append(keep)
        sx.append(np.full(len(keep), dx))
        sy.append(np.full(len(keep), dy))
    return sheets(L, np.concatenate(start), np.concatenate(sx),
                  np.concatenate(sy), K)


RANK_FROM_SHEETS = {9: 0, 3: 1, 1: 2}


def compare_with_cover(L, sites):
    """Check every island's rank against the connectivity of its copies."""
    forest = fill(L, sites)
    count = lattice_sheets(L, sites)
    for i in sites:
        basis = forest.basis[forest.find(int(i))[0]]
        rank = basis_rank(basis)
        assert rank == RANK_FROM_SHEETS[int(count[i])]
        if rank == 1:
            assert math.gcd(*basis) == 1
        if rank == 2:
            assert basis[0] * basis[2] == 1
    return forest.top_rank


def trace_loop(L, steps):
    """Lay bonds along a closed path; report the data of the closing bond."""
    forest = IslandForest(L)
    x = y = 0
    for number, (sx, sy) in enumerate(steps):
        i = x % L + L * (y % L)
        x, y = x + sx, y + sy
        j = x % L + L * (y % L)
        if number == len(steps) - 1:
            ui, uj = forest.find(i)[1:], forest.find(j)[1:]
        w = forest.link(i, j, sx, sy)
    return ui, (sx, sy), uj, w


def slide_on_edge(site, near, state, rnd):
    """Move a singly bonded atom to an adjacent empty site with more bonds
    that also touches the atom it is bonded to, if there is one."""
    touching = [j for j in near[site] if state[j]]
    if len(touching) == 1:
        options = [e for e in near[site]
                   if not state[e] and e in near[touching[0]]
                   and sum(state[q] > 0 for q in near[e]) >= 2]
        if options:
            return options[int(rnd() * len(options))]
    return site


def grow(L, ratio, seed, descend=False, slide=False):
    """Deposit and hop adatoms until an island network has rank 2.
    ratio = total hop rate / flux per site; state 0 empty, 1 mobile, 2 frozen."""
    rnd = random.Random(seed).random
    forest = IslandForest(L)
    near, S = forest.near, L * L
    state, mobile = bytearray(S), []
    landed, doses, peak = 0, [], 0
    while forest.top_rank < 2:
        n = len(mobile)
        if rnd() * (S + ratio * n) < S:
            landed += 1
            site = int(rnd() * S)
            if state[site] and not descend:
                continue
            while state[site]:
                site = near[site][int(rnd() * 6)]
        else:
            k = int(rnd() * n)
            old = mobile[k]
            site = near[old][int(rnd() * 6)]
            state[old] = 0
            mobile[k] = mobile[-1]
            mobile.pop()
        a, b, c, d, e, f = near[site]
        if not (state[a] or state[b] or state[c]
                or state[d] or state[e] or state[f]):
            state[site] = 1
            mobile.append(site)
            continue
        if slide:
            site = slide_on_edge(site, near, state, rnd)
        for j in near[site]:
            if state[j] == 1:
                state[j] = 2
                mobile.remove(j)
                forest.occupy(j)
        state[site] = 2
        forest.occupy(site)
        peak = max(peak, forest.islands)
        while len(doses) < forest.top_rank:
            doses.append(landed / S)
    return forest, doses, peak / S


def mean_error(values):
    values = np.asarray(values, dtype=float)
    return values.mean(), values.std(ddof=1) / math.sqrt(len(values))


rng = np.random.default_rng(7)

# --- hand-sized loops ---------------------------------------------------
for name, steps in (("row", [(1, 0)] * 5), ("ring", STEPS)):
    ui, s, uj, w = trace_loop(5, steps)
    assert (w != (0, 0)) == (name == "row")
    print(f"L=5 {name}: u(i)={ui} s={s} u(j)={uj} w={w} steps")

# --- every filling of a 3 x 3 cell, and random fillings of other cells --
tally = [0, 0, 0]
for code in range(2 ** 9):
    chosen = [i for i in range(9) if code >> i & 1]
    rank = compare_with_cover(3, chosen)
    vacancy_rank = fill(3, [i for i in range(9) if i not in chosen]).top_rank
    assert rank + vacancy_rank == 2
    tally[rank] += 1
print("3x3 cell, fillings of rank 0, 1, 2:", *tally)
random_cases = 0
for L in range(1, 9):
    for _ in range(40):
        amount = int(rng.integers(0, L * L + 1))
        compare_with_cover(L, rng.permutation(L * L)[:amount])
        random_cases += 1
print("random fillings checked, L=1 to 8:", random_cases)

# --- arbitrary bond graphs, where windings need not be primitive --------
K, higher_index = 4, 0
for _ in range(300):
    start = rng.integers(0, 9, 10)
    sx, sy = rng.integers(-4, 5, 10), rng.integers(-4, 5, 10)
    forest = IslandForest(3)
    for i, dx, dy in zip(start.tolist(), sx.tolist(), sy.tolist()):
        forest.link(i, (i % 3 + dx) % 3 + 3 * ((i // 3 + dy) % 3), dx, dy)
    count = sheets(3, start, sx, sy, K)
    for i in range(9):
        a, b, d = forest.basis[forest.find(i)[0]]
        reached = {(m * a % K, (m * b + n * d) % K)
                   for m in range(K) for n in range(K)}
        assert count[i] * len(reached) == K * K
        higher_index += int(a * d > 1)
assert higher_index > 0
print("arbitrary bond graphs checked: 300")
print("sites there with rank 2 but G not all of Z^2:", higher_index)

# --- cost of the forest -------------------------------------------------
for L in (32, 128):
    forest = fill(L, rng.permutation(L * L))
    assert forest.deepest <= math.log2(L * L)
    print(f"L={L}: parent links per find {forest.followed / forest.finds:.3f},"
          f" longest {forest.deepest}, bound {math.log2(L * L):.0f}")

# --- random filling and the reversal identity ---------------------------
L = 64
S = L * L
first, second = [], []
for _ in range(12):
    order = rng.permutation(S)
    forward, backward = fill(L, order), fill(L, order[::-1])
    assert backward.marks[0] + forward.marks[1] == S + 1
    first.append(forward.marks[0] / S)
    second.append(forward.marks[1] / S)
print("random filling L=64, 12 fillings:")
print("  first wrap coverage %.3f +- %.3f ML" % mean_error(first))
print("  network coverage %.3f +- %.3f ML" % mean_error(second))

# --- growth in the regime of Rh on Rh(111), rough typical values --------
temperature = 80.0          # K
barrier = 0.16              # eV
prefactor = 1.0e13          # 1/s, all six directions together
flux = 0.01                 # ML/s
cubic_constant = 0.38       # nm
kT = constants.physical_constants["Boltzmann constant in eV/K"][0] * temperature
spacing = cubic_constant / math.sqrt(2)
site_area = math.sqrt(3) / 2 * spacing ** 2
hop_rate = prefactor * math.exp(-barrier / kT)
ratio = hop_rate / flux
slower = ratio * math.exp(-0.01 / kT)
print(f"T={temperature:.0f} K, kT={1000 * kT:.3f} meV, barrier={barrier} eV")
print(f"prefactor={prefactor:.0e} 1/s, flux={flux} ML/s")
print(f"cubic constant={cubic_constant} nm, atom spacing={spacing:.4f} nm")
print(f"hop rate={hop_rate:.1f} 1/s, hop rate/flux={ratio:.3e}")
print(f"cell edge L=64: {L * spacing:.2f} nm")

variants = [("base, L=64", 64, ratio, {}, 6),
            ("edge sliding, L=64", 64, ratio, {"slide": True}, 6),
            ("free descent, L=64", 64, ratio, {"descend": True}, 6),
            ("barrier +0.01 eV, L=64", 64, slower, {}, 6),
            ("small cell, L=32", 32, ratio, {}, 12)]
base_films = []
for name, size, speed, options, films in variants:
    runs = [grow(size, speed, 100 + seed, **options) for seed in range(films)]
    area = size * size
    theta1 = mean_error([r[0].marks[0] / area for r in runs])
    theta2 = mean_error([r[0].marks[1] / area for r in runs])
    dose1 = mean_error([r[1][0] for r in runs])
    density = mean_error([r[2] / site_area for r in runs])
    print(f"{name}, {films} films:")
    print("  first wrap %.3f +- %.3f ML, network %.3f +- %.3f ML"
          % (theta1 + theta2))
    print("  dose at first wrap %.3f +- %.3f ML" % dose1)
    print("  peak island density %.4f +- %.4f per nm^2" % density)
    if not base_films:
        base_films = runs

# --- the grown films against the definition of wrapping -----------------
false_alarms, dose_gap = 0, []
for forest, doses, _ in base_films:
    order = forest.order
    k1, k2 = forest.marks
    assert lattice_sheets(L, order[:k1 - 1]).min() == 9
    assert lattice_sheets(L, order[:k1]).min() < 9
    assert lattice_sheets(L, order[:k2 - 1]).min() > 1
    assert lattice_sheets(L, order[:k2]).min() == 1
    rest = [i for i in range(S) if not forest.filled[i]]
    assert fill(L, (order + rest)[::-1]).marks[0] == S + 1 - k2
    before = fill(L, order[:k1 - 1])
    columns, lines = {}, {}
    for i in before.order:
        root = before.find(i)[0]
        columns.setdefault(root, set()).add(i % L)
        lines.setdefault(root, set()).add(i // L)
    false_alarms += any(len(columns[r]) == L or len(lines[r]) == L
                        for r in columns)
    dose_gap.append(doses[0] + math.log(1 - k1 / S))
# sampling noise of the mean dose is a few thousandths of a monolayer
assert abs(np.mean(dose_gap)) < 0.02
print("base films with a row/column false alarm one atom before wrap:",
      false_alarms, "of", len(base_films))
print(f"mean of dose + ln(1 - coverage) at first wrap: "
      f"{np.mean(dose_gap):.4f} ML")

# --- scales of processes left out ---------------------------------------
duration = np.mean([r[1][1] for r in base_films]) / flux
frozen_above = kT * math.log(prefactor * duration)
print(f"time to network: {duration:.1f} s")
print(f"barrier for one event per atom in that time: {frozen_above:.3f} eV")
print(f"excess over terrace barrier: {frozen_above - barrier:.3f} eV")
print(f"stacking energy for 1% faulted dimers: "
      f"{kT * math.log(99) / 2:.4f} eV/atom")
print("tests ok")
```

Output:

```
L=5 row: u(i)=(4, 0) s=(1, 0) u(j)=(0, 0) w=(5, 0) steps
L=5 ring: u(i)=(-1, 1) s=(1, -1) u(j)=(0, 0) w=(0, 0) steps
3x3 cell, fillings of rank 0, 1, 2: 166 180 166
random fillings checked, L=1 to 8: 320
arbitrary bond graphs checked: 300
sites there with rank 2 but G not all of Z^2: 815
L=32: parent links per find 0.890, longest 4, bound 10
L=128: parent links per find 0.921, longest 5, bound 14
random filling L=64, 12 fillings:
  first wrap coverage 0.481 +- 0.005 ML
  network coverage 0.499 +- 0.005 ML
T=80 K, kT=6.894 meV, barrier=0.16 eV
prefactor=1e+13 1/s, flux=0.01 ML/s
cubic constant=0.38 nm, atom spacing=0.2687 nm
hop rate=832.6 1/s, hop rate/flux=8.326e+04
cell edge L=64: 17.20 nm
base, L=64, 6 films:
  first wrap 0.453 +- 0.014 ML, network 0.483 +- 0.018 ML
  dose at first wrap 0.602 +- 0.026 ML
  peak island density 0.1295 +- 0.0046 per nm^2
edge sliding, L=64, 6 films:
  first wrap 0.576 +- 0.011 ML, network 0.611 +- 0.011 ML
  dose at first wrap 0.861 +- 0.028 ML
  peak island density 0.1523 +- 0.0066 per nm^2
free descent, L=64, 6 films:
  first wrap 0.502 +- 0.026 ML, network 0.549 +- 0.019 ML
  dose at first wrap 0.502 +- 0.026 ML
  peak island density 0.1302 +- 0.0034 per nm^2
barrier +0.01 eV, L=64, 6 films:
  first wrap 0.477 +- 0.009 ML, network 0.497 +- 0.014 ML
  dose at first wrap 0.647 +- 0.020 ML
  peak island density 0.2017 +- 0.0052 per nm^2
small cell, L=32, 12 films:
  first wrap 0.444 +- 0.009 ML, network 0.498 +- 0.014 ML
  dose at first wrap 0.593 +- 0.015 ML
  peak island density 0.1419 +- 0.0071 per nm^2
base films with a row/column false alarm one atom before wrap: 6 of 6
mean of dose + ln(1 - coverage) at first wrap: -0.0022 ML
time to network: 66.3 s
barrier for one event per atom in that time: 0.235 eV
excess over terrace barrier: 0.075 eV
stacking energy for 1% faulted dimers: 0.0158 eV/atom
tests ok
```
